# The First Zone-Edge Phonon Gap for Equal Acoustic Transit Times

A sound wave travelling along the growth direction of a ferroelectric superlattice meets an interface every few nanometres. Each interface reflects little if the two materials are acoustically similar, yet over certain ranges of frequency the small reflections add in phase and no travelling wave survives. The first such range opens where half an acoustic wavelength fits into one period. When sound takes the same time to cross either layer, its width depends on the materials through a single number besides that time: the ratio of their acoustic impedances.

Take an infinite stack of alternating layers $j=1,2$, with thickness $d_j$, mass density $\rho_j$ and longitudinal sound speed $v_j$. The period is $D=d_1+d_2$. The wave travels along the layer normal $x$ and is purely longitudinal, the layers are lossless and perfectly bonded, and the wavelength is long compared with the atomic spacing, so that continuum elasticity applies. Write the displacement as the real part of $u(x)e^{-i\omega t}$. With the stiffness $c_j=\rho_jv_j^2$, the stress is $\sigma=c_ju'$ and Newton's law reads

$$
\sigma'=-\rho_j\omega^2u .
$$

Inside a layer $c_j$ is constant, so $u''=-k_j^2u$ with $k_j=\omega/v_j$. The solution with given $u(0)$ and $\sigma(0)$ at the left face is

$$
u(x)=u(0)\cos k_jx+\frac{\sigma(0)}{c_jk_j}\sin k_jx .
$$

Here $c_jk_j=\rho_jv_j^2\,\omega/v_j=\omega Z_j$, where $Z_j=\rho_jv_j$ is the acoustic impedance. Differentiating and multiplying by $c_j$ gives the stress. At the right face, where $k_jd_j=\omega\tau_j\equiv\theta_j$ and $\tau_j=d_j/v_j$ is the transit time,

$$
\begin{pmatrix}u\\ \sigma\end{pmatrix}_{\rm right}=M_j\begin{pmatrix}u\\ \sigma\end{pmatrix}_{\rm left},\qquad
M_j=\begin{pmatrix}\cos\theta_j&\dfrac{\sin\theta_j}{\omega Z_j}\\[2mm]-\omega Z_j\sin\theta_j&\cos\theta_j\end{pmatrix}.
$$

Bonding makes $u$ continuous at an interface, and the balance of forces makes $\sigma$ continuous. The matrix for a whole period is therefore the product $M=M_2M_1$. Its diagonal elements are

$$
M_{11}=\cos\theta_1\cos\theta_2-\frac{Z_1}{Z_2}\sin\theta_1\sin\theta_2,
$$

$$
M_{22}=\cos\theta_1\cos\theta_2-\frac{Z_2}{Z_1}\sin\theta_1\sin\theta_2 .
$$

By Bloch's theorem we may look for solutions that are multiplied by $e^{iqD}$ over one period, so $e^{iqD}$ is an eigenvalue of $M$. Each $M_j$ has determinant $\cos^2\theta_j+\sin^2\theta_j=1$, hence $\det M=1$ and the other eigenvalue is $e^{-iqD}$. Their sum, $2\cos qD$, equals the trace. With $r=Z_2/Z_1$ this is the Rytov dispersion relation,

$$
\cos qD=\cos\theta_1\cos\theta_2-\frac12\left(r+\frac1r\right)\sin\theta_1\sin\theta_2 .
$$

Now let the transit times be equal, $\tau_1=\tau_2=\tau$, and write $\theta=\omega\tau$. Replacing $\cos^2\theta$ by $1-\sin^2\theta$,

$$
\cos qD=1-\left[1+\frac12\left(r+\frac1r\right)\right]\sin^2\theta
=1-\frac{(r+1)^2}{2r}\sin^2\theta ,
$$

because $2r+r^2+1=(r+1)^2$. The left side is $1-2\sin^2(qD/2)$, so

$$
\sin^2\frac{qD}{2}=\frac{(r+1)^2}{4r}\sin^2\theta .
$$

The prefactor has a direct meaning. Let a wave of unit displacement amplitude in material 1 strike a single interface with material 2, producing a reflected amplitude $a$ and a transmitted amplitude $b$. Continuity of displacement gives $1+a=b$, and continuity of stress gives $Z_1(1-a)=Z_2b$. Eliminating $b$ yields $a=(Z_1-Z_2)/(Z_1+Z_2)=-R$, with

$$
R=\frac{r-1}{r+1},\qquad 1-R^2=\frac{(r+1)^2-(r-1)^2}{(r+1)^2}=\frac{4r}{(r+1)^2}.
$$

The dispersion relation for equal transit times is thus

$$
\sin^2\frac{qD}{2}=\frac{\sin^2\omega\tau}{1-R^2}.
$$

A real $q$ requires the right side not to exceed 1. As $\omega\tau$ rises from zero, the right side grows and reaches 1 when $\sin^2\omega\tau=1-R^2$, that is, when $\cos\omega\tau=|R|$. There $qD=\pi$, the zone edge. The right side then stays above 1 until $\cos\omega\tau=-|R|$, where a real $q$ returns, again at the zone edge. Since $\arccos|R|=\pi/2-\arcsin|R|$, the two edges are

$$
\omega_\mp=\frac1\tau\left(\frac\pi2\mp\arcsin|R|\right).
$$

Their difference is the first zone-edge gap:

$$
\boxed{\;\Delta\omega=\frac2\tau\arcsin\left|\frac{r-1}{r+1}\right|,\qquad
\frac{\Delta\omega}{\omega_0}=\frac4\pi\arcsin\left|\frac{r-1}{r+1}\right|\;}
$$

with the centre $\omega_0=(\omega_-+\omega_+)/2=\pi/(2\tau)$. Replacing $r$ by $1/r$ changes only the sign of $R$, so it does not matter which layer has the larger impedance. The gap vanishes only for $r=1$. Two materials of different density and speed but equal $\rho v$ open no gap, since their interfaces do not reflect.

At the centre $\omega_0\tau=\pi/2$, so each layer is a quarter of a wavelength thick. A round trip through a layer then adds a phase $\pi$. The reflection amplitude also changes sign from one interface to the next, because the wave passes alternately from 1 to 2 and from 2 to 1. The two sign changes compensate, and the singly reflected waves add in phase. At $\omega\tau=\pi$ the round trip adds $2\pi$, the alternating signs remain, and neighbouring reflections cancel. The dispersion relation confirms that no gap opens there: near $\omega\tau=\pi$ its right side is close to zero, and

$$
|\omega\tau-\pi|\simeq\sqrt{1-R^2}\,\frac{|q|D}{2}.
$$

Two branches meet linearly at $q=0$. Indeed each $M_j$ is minus the unit matrix at this frequency, so $M$ is the unit matrix and every solution is periodic. The missing first zone-centre gap is a consequence of equal transit times.

The long-wave limit tests the same relation against elementary mechanics. For small $\omega$ and $q$ it gives $\omega=sq$ with $s=\sqrt{1-R^2}\,D/(2\tau)$. A slowly varying wave sees the average density and the average compliance $1/c$, since layers under a common stress add their extensions. Using $\rho_jd_j=Z_j\tau$ and $d_j/c_j=\tau/Z_j$,

$$
s^2=\frac{D^2}{(\rho_1d_1+\rho_2d_2)(d_1/c_1+d_2/c_2)}
=\frac{D^2Z_1Z_2}{\tau^2(Z_1+Z_2)^2}=\frac{D^2(1-R^2)}{4\tau^2},
$$

which is the same speed.

The edges can also be found from symmetry, which shows where the motion sits. At an edge with $r\ne1$ the off-diagonal element $M_{12}=\sin\theta\cos\theta\,(1/Z_1+1/Z_2)/\omega$ is not zero, so $M$ is not minus the unit matrix and has a single eigenvector. Reflection about the centre of a layer must turn this one mode into a multiple of itself, so the mode is even or odd there. Suppose it is even about the centre of layer 1, placed at $x=0$. At the zone edge $u(x+D)=-u(x)$, and therefore

$$
u(D/2+y)=-u(-D/2+y)=-u(D/2-y),
$$

so the mode is odd about the centre of layer 2. Put $u=A\cos k_1x$ in layer 1 and $u=-B\sin k_2y$ in layer 2. At their common interface, $x=d_1/2$ and $y=-d_2/2$, continuity of $u$ and $\sigma$ gives

$$
A\cos\frac\theta2=B\sin\frac\theta2,\qquad
Z_1A\sin\frac\theta2=Z_2B\cos\frac\theta2 .
$$

Dividing the second equation by the first yields $\tan^2(\theta/2)=Z_2/Z_1$, and hence

$$
\cos\theta=\frac{1-\tan^2(\theta/2)}{1+\tan^2(\theta/2)}=\frac{Z_1-Z_2}{Z_1+Z_2}.
$$

If layer 1 has the larger impedance, this is $+|R|$, the lower edge. The lower mode therefore has its displacement antinode at the centre of the high-impedance layer, and the upper mode has it at the centre of the low-impedance layer. Both have the same $q$; the gap is the difference in frequency between these two placements of the standing wave.

Two limits show the range of the result. For weak contrast $\arcsin|R|\simeq|R|$, and

$$
\frac{\Delta\omega}{\omega_0}\simeq\frac4\pi|R|=\frac2\pi\,\frac{|Z_2-Z_1|}{(Z_1+Z_2)/2}.
$$

The relative gap is then $2/\pi$ times the impedance difference divided by the mean impedance. For strong contrast, $r\to\infty$ at fixed $\tau$, the lower edge follows from $\tan(\theta_-/2)=r^{-1/2}$ as $\omega_-\simeq2/(\tau\sqrt r)$. The high-impedance layer then moves as a rigid mass $m=\rho_2d_2=Z_2\tau$ per area, and the other layer acts as a spring $K=c_1/d_1=Z_1/\tau$ per area. A chain of such masses and springs has the zone-edge frequency $2\sqrt{K/m}=2/(\tau\sqrt r)$, as found. The relative gap tends to 2, its largest possible value, as the lower edge tends to zero and the upper edge to $2\omega_0$.

Within the gap the wave decays. Put $q=\pi/D+i\kappa$; then $\sin^2(qD/2)=\cosh^2(\kappa D/2)$, and the dispersion relation shows that $\kappa$ is largest where $\sin^2\omega\tau=1$, at the centre. There the cosines in $M_j$ vanish, and multiplication gives

$$
M=\begin{pmatrix}-1/r&0\\0&-r\end{pmatrix},\qquad \kappa D=|\ln r| .
$$

For $N$ periods between two half-spaces of material 1, let $a$ and $b$ now be the reflected and transmitted amplitudes of the whole stack. A wave moving to the right has $\sigma=i\omega Z_1u$, and one moving to the left has the opposite sign. Since $M^N=(-1)^N\,{\rm diag}(r^{-N},r^N)$,

$$
r^{-N}(1+a)=(-1)^Nb,\qquad r^N(1-a)=(-1)^Nb .
$$

Solving for $1+a$ and $1-a$ and adding gives $2=(-1)^Nb\,(r^N+r^{-N})$. The transmitted power fraction is

$$
T_N=|b|^2=\frac1{\cosh^2(N\ln r)} .
$$

A finite stack thus shows a deep stop band only if $N|\ln r|$ is well above 1.

Layers grown in whole unit cells seldom have exactly equal transit times. Let $\tau_m=(\tau_1+\tau_2)/2$ and $\delta=(\tau_1-\tau_2)/(\tau_1+\tau_2)$, and redefine $\theta=\omega\tau_m$, so that $\theta_{1,2}=(1\pm\delta)\theta$. The product formulas give

$$
\cos\theta_1\cos\theta_2=\tfrac12(\cos2\delta\theta+\cos2\theta),\quad
\sin\theta_1\sin\theta_2=\tfrac12(\cos2\delta\theta-\cos2\theta).
$$

With $g=(r+1/r)/2$, the edge condition $\cos qD=-1$ becomes

$$
-1=\tfrac12(1+g)\cos2\theta+\tfrac12(1-g)\cos2\delta\theta .
$$

Inserting $\cos2\alpha=2\cos^2\alpha-1$ in both terms produces the constant $-\frac12(1+g)-\frac12(1-g)=-1$, which cancels the left side. What remains is

$$
\cos^2\theta=\frac{g-1}{g+1}\cos^2\delta\theta=R^2\cos^2\delta\theta,
$$

since $(g-1)/(g+1)=(r-1)^2/(r+1)^2$. Both edges obey $|\cos\theta|\le|R|$, so they cannot lie outside the edges for $\delta=0$. At fixed impedances and fixed total transit time, equal times give the widest first gap. For small $\delta$ and weak contrast $\theta\simeq\pi/2$ at both edges, and the gap shrinks by the factor $\cos(\pi\delta/2)\simeq1-\pi^2\delta^2/8$, which is of second order in the mismatch.

A ferroelectric layer raises one further question: which stiffness enters $Z$? Let the polarization lie along $x$. With piezoelectric constant $e$, permittivity $\varepsilon$ at fixed strain and stiffness $c^E$ at fixed field $E$, the linear relations are

$$
\sigma=c^Eu'-eE,\qquad \mathcal D=eu'+\varepsilon E .
$$

Without free charge the electric displacement obeys $\mathcal D'=0$, so its oscillating part is uniform. Bloch's condition multiplies it by $e^{iqD}$ over a period, which for $e^{iqD}\neq1$ is possible only if $\mathcal D=0$. Then $E=-eu'/\varepsilon$ and

$$
\sigma=\left(c^E+\frac{e^2}{\varepsilon}\right)u'\equiv c^Du' .
$$

The derivation of the gap stands unchanged, with $v=\sqrt{c^D/\rho}$, provided that $c^E$, $e$ and $\varepsilon$ do not vary with frequency in the range considered. If mobile charge screens the field completely, then $E=0$ and $c^E=c^D(1-k_t^2)$ takes over, where $k_t^2=e^2/(c^D\varepsilon)$ defines the coupling factor.

For a numerical example take round values in the rough regime of a BaTiO$_3$/SrTiO$_3$ superlattice: densities 6.0 and 5.1 g/cm³ and longitudinal speeds 5.5 and 7.9 km/s, with a first layer of 4.0 nm. The transit time is $\tau=4.0/5.5=0.7273$ ps, because 1 km/s is 1 nm/ps. Equal times require $d_2=7.9\times0.7273=5.745$ nm. The impedances are $Z_1=6.0\times5.5=33.00$ and $Z_2=5.1\times7.9=40.29$ MRayl (1 MRayl is $10^6$ kg m$^{-2}$s$^{-1}$), so $r=1.221$ and

$$
|R|=\frac{40.29-33.00}{40.29+33.00}=0.0995,\qquad \arcsin|R|=0.0996 .
$$

In ordinary frequency the centre is $1/(4\tau)=343.75$ GHz, and the gap is

$$
\Delta f=\frac{\Delta\omega}{2\pi}=\frac{\arcsin|R|}{\pi\tau}=\frac{0.0996}{\pi\times0.7273\ {\rm ps}}\simeq43.6\ {\rm GHz},
$$

or 0.180 meV. It extends from about 322 to 366 GHz. The relative gap is 0.12686, against 0.12665 from the weak-contrast law. A reflection of one per cent in power at each interface thus opens a gap nearly 13% of the centre frequency wide for longitudinal waves along the layer normal.

A finite-element solution of the wave equation at $qD=\pi$, which uses neither the layer matrices nor the Rytov relation, gives 43.608 GHz where the formula gives 43.607 GHz. For the impedance ratios 0.25, 0.8, 1.02, 1.5 and 4, the largest relative difference between the two gaps is $2.3\times10^{-5}$.

At mid-gap $|\ln r|=0.200$, so the amplitude falls by a factor $e$ over $9.745/0.1996=48.8$ nm, about five periods. Between half-spaces of material 1, twenty periods transmit $1/\cosh^2(3.99)=1.4\times10^{-3}$ of the power.

Real oxide layers of this kind are built from cells roughly 0.4 nm high. Ten cells of 0.40 nm and fifteen of 0.39 nm come close to the ideal design, with $\delta=-0.009$. The gap falls by 0.91%, almost wholly because the mean transit time is longer: the centre falls by 0.90%, whereas $\pi^2\delta^2/8$ is only about $10^{-4}$. Replacing the continuum by one rigid plane per cell, joined by nearest-neighbour springs, lowers the gap by a further 1.0% if the spring across each interface has the mean compliance of the springs in the two materials. This figure depends on the interface bond: giving it the spring of one material or the other makes the reduction 2.0% or 0.1%. In the ideal structure, grading density and stiffness linearly over 0.8 nm at each interface lowers it by 0.9%. These geometrical corrections are small here.

The elastic data matter far more. If the speed in layer 1 is 5% lower, with thicknesses and densities held fixed, the gap rises by 22%, to 53.3 GHz. The reason is that the gap measures a small difference of impedances. Since $|R|=\tanh(|\ln r|/2)$, the weak-contrast gap is proportional to $|\ln r|$; this grows from 0.200 to about 0.251, or by some 26%, while the longer mean transit time takes back nearly 3%. Ferroelectrics can soften near their transitions, and strain and domains can also alter the speed, so a gap predicted from rough elastic data for such a similar pair is itself rough.

Screening can move it further. For an assumed coupling factor of 0.5 in layer 1, complete screening lowers the speed there from 5.5 to 4.763 km/s. The gap becomes 69.0 GHz, an increase of 58%, and its centre drops to 319 GHz. This is a limiting case: the carriers would have to follow the field at hundreds of gigahertz and screen it within a small part of a layer. It also shows the error made by using $c^E$ for an insulating stack with this coupling. If the polarization is tilted away from the normal, longitudinal and shear motion can couple, and the scalar wave equation used here no longer suffices.

Damping does not enter the ideal edges, but it decides whether they can be resolved. A phonon whose energy decays with lifetime $T$ has a full linewidth $1/(2\pi T)$ at half maximum. An assumed lifetime of 10 ps gives 15.9 GHz, about a third of the ideal gap; at 3.65 ps the linewidth equals the gap, and lines at the two edges overlap strongly. The numerical output below lists the main values used here.

## Computed results

```
density, layers 1 and 2: 6.0, 5.1 g/cm3
sound speed, layers 1 and 2: 5.5, 7.9 km/s
thickness, layers 1 and 2: 4.000, 5.745 nm
period D: 9.745 nm
transit time of each layer: 0.7273 ps
impedance, layers 1 and 2: 33.00, 40.29 MRayl
impedance ratio r = Z2/Z1: 1.2209
reflection amplitude |R|: 0.09947
arcsin|R|: 0.09963 rad
gap centre: 343.75 GHz
lower edge: 321.95 GHz
upper edge: 365.55 GHz
gap, formula: 43.607 GHz
gap, finite elements: 43.608 GHz
gap as energy: 0.1803 meV
gap/centre: 0.12686
gap/centre, weak-contrast law: 0.12665
worst relative gap error, r from 0.25 to 4: 2.3e-05
mid-gap decay per period |ln r|: 0.1996
mid-gap amplitude decay length: 48.8 nm
mid-gap power transmission, 20 periods: 1.363e-03
whole cells: 10 x 0.40 nm and 15 x 0.39 nm
whole cells, time mismatch delta: -0.00902
whole cells, gap: 43.209 GHz
whole cells, gap change: -0.91 %
whole cells, centre change: -0.90 %
discrete planes, further gap change: -1.04 %
interface grading width: 0.8 nm
graded interfaces, gap change: -0.92 %
layer 1 speed lowered 5 %, gap: 53.31 GHz
layer 1 speed lowered 5 %, gap change: 22.3 %
assumed coupling factor of layer 1: 0.50
screened field, layer 1 speed: 4.763 km/s
screened field, gap: 68.97 GHz
screened field, gap change: 58.2 %
screened field, centre: 319.02 GHz
assumed phonon energy lifetime: 10.0 ps
linewidth at that lifetime: 15.92 GHz
lifetime at which linewidth equals gap: 3.65 ps
```
